Light curve and photon statistics of a nanolaser near unit beta

**Problem**

A single cavity mode holds n photons and is fed by an active medium holding N excitations. Their joint probability p(N,n) changes through four kinds of random jump:

pump: N → N+1, rate P
emission into the mode: (N,n) → (N−1,n+1), rate βγN(n+1)
emission elsewhere: N → N−1, rate (1−β)γN
photon loss: n → n−1, rate κn

Here γ is the total spontaneous decay rate of one excitation, β (with 0 < β ≤ 1) is the fraction of that decay which goes into the mode, and κ is the photon loss rate. In the factor n+1, the 1 is spontaneous and the n stimulated emission. The model assumes Poissonian pumping, dephasing fast enough that no coherence survives between medium and field or within the medium, no reabsorption, no upper limit on N and no thermal photons from outside. Collecting gains and losses of each state gives the master equation

dp(N,n)/dt = P[p(N−1,n) − p(N,n)]
 + βγ[(N+1)n p(N+1,n−1) − N(n+1) p(N,n)]
 + (1−β)γ[(N+1) p(N+1,n) − N p(N,n)]
 + κ[(n+1) p(N,n+1) − n p(N,n)].

Write n̄ = ⟨n⟩, P0 for the probability that the mode is empty, ξ = κ/γ, and

g2(0) = ⟨n(n−1)⟩/n̄²,

which is 2 for thermal light and 1 for Poissonian light. Pump rates are quoted in units of κ; atomic units would be unnatural here.

(a) How does the stationary light curve, n̄ against P, change as β → 1?
(b) For β = 1 and κ = 20γ, how does g2(0) depend on the pump?

**A tempting solution**

Only the photons seem to matter, so one removes N. At a given n, the mean number of excitations obeys

dN/dt = P − (1−β)γN − βγN(n+1) = P − γN(1+βn).

Setting this to zero gives N = P/[γ(1+βn)]. The photon number then performs a one-dimensional birth-death process with birth rate

βγN(n+1) = βP(n+1)/(1+βn).

For β = 1 the factors n+1 cancel and the birth rate is P, whatever n is. In the stationary state, the upward flow from n to n+1 equals the downward flow:

P p_n = κ(n+1) p_{n+1}.

Hence p_n is proportional to (P/κ)ⁿ/n!, a Poisson distribution with n̄ = P/κ. The light curve is a straight line, and g2(0) = 1 at every pump. On this account a β = 1 device has no thermal regime from which to start.

**Where it fails**

The elimination is safe if N settles to its new stationary value before n changes again. N settles at the rate γ(1+βn), while n photons are lost at the rate κn. With κ = 20γ, β = 1 and n = 3 these rates are 4γ and 60γ. At such small photon numbers the medium is the slow partner and cannot follow the photons.

An exact relation shows what the error does. In the stationary state, the total flow across the line between n and n+1 must vanish. Only emission into the mode and photon loss cross this line. Let E[N|n] be the mean of N among the states with n photons. Then

βγ(n+1) E[N|n] p_n = κ(n+1) p_{n+1},

and, after division by n+1,

p_{n+1}/p_n = βγE[N|n]/κ.  (1)

The photon distribution is therefore decided by how N depends on n. The tempting solution makes E[N|n] fall as 1/(1+n), which produces the factorial of the Poisson distribution. A slow medium hardly distinguishes n = 0 from n = 1. If E[N|n] did not depend on n at all, (1) would give a geometric distribution, which is thermal light.

At β = 1 the light curve does not reveal the mistake: every pumped excitation eventually becomes one photon, so the mean is right even though the distribution is wrong.

**The light curve**

We keep both variables and use stationary balances: for any function f(N,n), the average of its change per jump times the jump rate, summed over all jumps, is zero. The stationary state is assumed to have the finite moments that these balances require.

First sum (1), in the form βγE[N|n]p_n = κp_{n+1}, over all n. The left side gives βγ⟨N⟩. The right side contains every photon probability except that of the empty mode. Thus

βγ⟨N⟩ = κ(1−P0).  (2)

Next take f = N+n. The pump raises it by one, emission into the mode leaves it unchanged, and each of the other two jumps lowers it by one:

P = (1−β)γ⟨N⟩ + κn̄.

Inserting ⟨N⟩ from (2) and dividing by κ gives

P/κ = n̄ + [(1−β)/β](1−P0).  (3)

This is exact within the model, for any ξ. The second term is the loss into other modes. It cannot exceed (1−β)/β, because (2) limits the mean number of excitations to κ/(βγ): this is the clamping of the gain.

To see what (3) says about a kink, consider the efficiency κn̄/P. The probability of having at least one photon cannot exceed the mean photon number, so 1−P0 ≤ n̄. Equation (3) then gives

P/κ ≤ n̄ + [(1−β)/β]n̄ = n̄/β.

Since the second term of (3) is not negative, also P/κ ≥ n̄. Together,

β ≤ κn̄/P ≤ 1.  (4)

Both ends are reached as limits. At weak pumping the mode holds at most one photon to leading order, so 1−P0 ≈ n̄ and the efficiency tends to β. At strong pumping the lost part of P/κ stays below (1−β)/β while P grows, so the efficiency tends to 1. On logarithmic axes the light curve thus passes from one line of unit slope to another, higher by the factor 1/β. The steeper passage between them is the kink. By (4) the whole curve lies within a factor 1/β of the line n̄ = P/κ, so as β → 1 the kink disappears at all pumps together. At β = 1, n̄ = P/κ.

For numbers, take ξ = 20. At β = 0.1 and P = 10κ the solved master equation gives P0 = 0.2289 and n̄ = 3.060. The right side of (3) is

3.060 + 9 × (1 − 0.2289) = 3.060 + 6.940 = 10.000,

as it must be. About 69% of the pump is lost to other modes here. At P = 100κ the mode is practically never empty, and n̄ = 100 − 9 = 91. Between neighbouring pumps in the numerical table, the steepest logarithmic slope is 1.76 for β = 0.1, 1.19 for β = 0.5 and 1.00 for β = 1.

**Photon statistics at β = 1**

Now set β = 1, so that P = κn̄, and let M = N+n. Emission into the mode does not change M. A pump event changes M² by 2M+1, and a photon loss changes it by −2M+1. The balance of M² is

0 = P(2⟨M⟩+1) − κ(2⟨nM⟩ − n̄).

With P = κn̄, division by κ gives

0 = 2n̄⟨M⟩ + n̄ − 2⟨nM⟩ + n̄,

or

⟨nM⟩ − n̄⟨M⟩ = n̄.

The left side is the covariance of n and M, which equals Var(n) + Cov(n,N). From the definition of g2(0),

Var(n) = ⟨n(n−1)⟩ + n̄ − n̄² = n̄ + n̄²[g2(0)−1].  (5)

Therefore

Cov(n,N) = −n̄²[g2(0)−1].  (6)

Photon bunching is tied to an anticorrelation between photons and excitations: an excess of photons goes with a depleted medium.

The balance of n alone supplies the last relation. Photons enter at the mean rate γ⟨N(n+1)⟩ and leave at the rate κn̄, so

⟨Nn⟩ + ⟨N⟩ = ξn̄.

Write ⟨Nn⟩ = n̄⟨N⟩ + Cov(n,N), use (6), and insert ⟨N⟩ = ξ(1−P0) from (2):

ξ(1+n̄)(1−P0) − n̄²[g2(0)−1] = ξn̄.

Since (1+n̄)(1−P0) − n̄ = 1 − (1+n̄)P0, this becomes

g2(0) − 1 = ξ[1 − (1+n̄)P0]/n̄².  (7)

The bunching follows from how often the mode is empty. Equation (7) also exposes the tempting solution as inconsistent. Its Poisson value P0 = e^(−n̄) at n̄ = 3 and ξ = 20 makes the right side about 1.8, whereas its own g2(0)−1 is zero.

The solved state at P = 3κ has P0 = 0.189657, almost four times e^(−3) = 0.0498. Equation (7) gives

g2(0) − 1 = 20 × (1 − 4 × 0.189657)/9 = 0.5364,

in agreement with 1.5364 computed directly from the photon distribution. Equation (2) gives ⟨N⟩ = 20 × 0.810343 = 16.21, and (6) gives a covariance of −9 × 0.5364 = −4.83, both as found numerically.

**The weak-pump end**

As P → 0, the states with one and two quanta suffice to leading order. We keep β general. The state (1,0) is filled at the rate P and decays at the rate γ; the state (0,1) is filled from it at the rate βγ and decays at the rate κ:

p(1,0) = P/γ, p(0,1) = βP/κ.

With two quanta, (2,0) is filled by the pump and decays at 2γ:

p(2,0) = P²/(2γ²).

The state (1,1) is filled by pumping (0,1) and by emission from (2,0), whose rate is 2βγ. It is left by emission into the mode at 2βγ, by emission elsewhere at (1−β)γ and by photon loss at κ. These add up to D = κ+(1+β)γ, so

p(1,1) = [βP²/κ + βP²/γ]/D = βP²(κ+γ)/(κγD).

Finally, (0,2) is filled from (1,1) at 2βγ and decays at 2κ:

p(0,2) = βγp(1,1)/κ = β²P²(κ+γ)/(κ²D).

To this order ⟨n(n−1)⟩ = 2p(0,2) and n̄ = p(0,1). Hence

g2(0) → 2(κ+γ)/[κ+(1+β)γ] as P → 0.  (8)

For β = 1 this is 2(1+ξ)/(2+ξ). It is near 2 if κ ≫ γ and near 1 if κ ≪ γ. A thermal start at β = 1 is thus a property of a cavity that loses photons much faster than an excitation decays. For ξ = 20 the value is 42/22 = 1.909, which the numerical solution at very weak pumping reproduces.

**How long the light stays thermal**

Let ξ grow at fixed n̄. By (2), ⟨N⟩ grows in proportion to ξ as long as the mode is occupied for a finite fraction of the time. A large and slow N is little disturbed by a few photons, so E[N|n] in (1) is nearly constant. With r = γ⟨N⟩/κ < 1,

p_n = (1−r)rⁿ, n̄ = r/(1−r), ⟨n(n−1)⟩ = 2r²/(1−r)² = 2n̄²,

and g2(0) = 2. This is a large-N argument, not a proof. The numerical test at n̄ = 1 supports it: g2(0) is 1.485, 1.759, 1.917 and 1.976 for ξ = 5, 20, 80 and 320, and at the largest ξ no photon probability differs from the geometric one by more than 0.002.

The same picture estimates where the thermal regime ends. For thermal light (5) gives Var(n) = n̄²+n̄, and (6) gives Cov(n,N) = −n̄². The straight line that best predicts N from n has slope Cov(n,N)/Var(n) = −n̄/(1+n̄), which is of order −1 once n̄ is not small. Across a photon-number range of order n̄, then, E[N|n] shifts by about n̄. This is harmless while it is small compared with the distance of N from its clamped value, ξ−⟨N⟩ = ξP0 ≈ ξ/(1+n̄). The condition is n̄(1+n̄) ≪ ξ, so the light should leave the thermal regime when n̄ approaches √ξ. At n̄ = √ξ the numerical values of g2(0) are 1.32, 1.42 and 1.49 for ξ = 5, 20 and 80: between the two limits, as estimated, but still drifting with ξ.

**The approach to one**

Because P0 ≥ 0, equation (7) gives at once

g2(0) − 1 ≤ ξ/n̄².  (9)

When (1+n̄)P0 is negligible the bound becomes the value. With n̄ = P/κ,

g2(0) − 1 ≈ ξ/n̄² = ξκ²/P².  (10)

At P = 100κ this is 20/10⁴ = 0.0020, which is also the solved value. The decay is algebraic: reducing the excess g2(0)−1 tenfold costs a factor √10 ≈ 3.2 in pump.

The answer to (b) for ξ = 20 is then a gradual fall. Starting from 1.909, g2(0) reaches

1.8 at P = 0.71κ
1.5 at P = 3.4κ
1.1 at P = 14κ
1.01 at P = 45κ

From 1.8 to 1.1 the pump must rise about twentyfold, and from 1.8 to 1.01 about sixtyfold. Throughout, n̄ = P/κ is a straight line with no mark at any of these pumps. The absence of a kink therefore does not show that the device emits Poissonian light.

A gradual fall is not peculiar to β = 1. At β = 0.1 and the same ξ, g2(0) goes from 1.81 to 1.02 as P rises from 10κ to 100κ. At β = 1 a similar span, from 1.76 to 1.02, takes the pump from κ to 30κ. These figures belong to ξ = 20 and do not establish a general law for the width.

A value of g2(0) near one is also a weaker statement than Poissonian noise. Inserting (10) in (5) gives, at strong pumping,

Var(n) ≈ n̄ + ξ.

At P = 45κ, where g2(0) is 1.01, the variance is about 65 for a mean of 45, some 45% above the Poisson value. The relative excess ξ/n̄ becomes small only for n̄ ≫ ξ, which for ξ > 1 is a more demanding condition than n̄ ≫ √ξ.

**When the tempting solution is right**

In the opposite regime, κ ≪ γ, the medium does follow the photons. At β = 1, a second bound shows that the whole thermal regime then disappears. From 1−P0 ≤ n̄ we have P0 ≥ 1−n̄, so

1 − (1+n̄)P0 ≤ 1 − (1+n̄)(1−n̄) = n̄²,

and (7) gives g2(0)−1 ≤ ξ at every pump. To leading order in ξ, the Poisson value P0 ≈ e^(−n̄) may now be used on the right of (7):

g2(0) − 1 ≈ ξ[1 − (1+n̄)e^(−n̄)]/n̄².

For ξ = 0.02 and n̄ = 2 this is 0.02 × (1 − 3 × 0.1353)/4 = 0.0030; the master equation gives 0.0029. At β = 1 the answer g2(0) = 1 is thus the limit ξ → 0 of the right solution. At ξ = 20 it is approached only at strong pumping, as (10) shows. For β < 1 the light at weak pumping stays bunched even when κ ≪ γ, since (8) then tends to 2/(1+β).

**When the model itself fails**

The thermal start also relies on the medium being able to hold more than one excitation. Suppose the medium is a single emitter, so that N is 0 or 1. In the weak-pump calculation the state (2,0) is then missing, and (1,1) is filled only by pumping (0,1). This removes the term βP²/γ, leaving

p(1,1) = βP²/(κD), p(0,2) = β²γP²/(κ²D),

and therefore

g2(0) → 2γ/[κ+(1+β)γ].

For β = 1 and κ = 20γ this is 2/22 = 0.09. At weak pumping the light is therefore strongly antibunched: even when the emitter is pumped again while the first photon is still present, it emits into the mode at the rate 2γ, whereas that photon is lost at the rate 20γ and has usually left before a second one appears. Within rate models of this kind, without reabsorption or collective emission, a fall of g2(0) from near 2 towards 1 along a straight light curve therefore needs three things together: β close to one for the straight light curve, κ ≫ γ for the thermal start, and a medium able to hold many excitations at once. The last condition comes from the strong-pump end: relation (2) also holds for a medium of limited capacity, and at β = 1 it requires ⟨N⟩ to approach κ/γ, here 20, as the mode ceases to be empty. The solved values for all pumps and all three β are listed in the numerical output.

Calculated quantities

```
kappa/gamma = 20 (dimensionless); pump P in units of kappa
weak pump, beta=0.1: g2 solved 1.9905, formula 1.9905
weak pump, beta=0.5: g2 solved 1.9535, formula 1.9535
weak pump, beta=1.0: g2 solved 1.9091, formula 1.9091
beta  P/kappa  nbar      kappa*nbar/P  P0         g2
0.1   0.1      0.0101    0.1009        9.900e-01  1.9903
0.1   1.0      0.1097    0.1097        9.011e-01  1.9873
0.1   3.0      0.4040    0.1347        7.116e-01  1.9763
0.1   10.0     3.0602    0.3060        2.289e-01  1.8121
0.1   30.0     21.0595   0.7020        6.617e-03  1.2849
0.1   100.0    91.0000   0.9100        3.252e-12  1.0230
0.5   0.1      0.0512    0.5122        9.512e-01  1.9480
0.5   1.0      0.6138    0.6138        6.138e-01  1.8818
0.5   3.0      2.2733    0.7578        2.733e-01  1.7048
0.5   10.0     9.0301    0.9030        3.015e-02  1.3180
0.5   30.0     29.0000   0.9667        9.664e-06  1.0471
0.5   100.0    99.0000   0.9900        6.762e-22  1.0041
1.0   0.1      0.1000    1.0000        9.087e-01  1.8938
1.0   1.0      1.0000    1.0000        4.810e-01  1.7591
1.0   3.0      3.0000    1.0000        1.897e-01  1.5364
1.0   10.0     10.0000   1.0000        1.092e-02  1.1760
1.0   30.0     30.0000   1.0000        3.545e-07  1.0222
1.0   100.0    100.0000  1.0000        2.447e-26  1.0020
steepest log-log slope in table, beta=0.1: 1.756
steepest log-log slope in table, beta=0.5: 1.192
steepest log-log slope in table, beta=1.0: 1.000
beta=1, P=3 kappa: <N> = 16.2069, P0 = 0.189657
  Cov(n,N) = -4.8274, g2 from moments = 1.53638
  g2 from P0 = 1.53638
beta=1, P=100 kappa: g2-1 = 0.002000, tail = 0.002000
beta=1: g2 = 1.8 at P/kappa = nbar = 0.714
beta=1: g2 = 1.5 at P/kappa = nbar = 3.427
beta=1: g2 = 1.1 at P/kappa = nbar = 13.952
beta=1: g2 = 1.01 at P/kappa = nbar = 44.721
pump ratio from g2=1.8 to 1.1: 19.54
pump ratio from g2=1.8 to 1.01: 62.63
beta=1, nbar=1, xi=5: g2 = 1.4848, max|p_n - thermal| = 0.04848
beta=1, nbar=1, xi=20: g2 = 1.7591, max|p_n - thermal| = 0.01898
beta=1, nbar=1, xi=80: g2 = 1.9168, max|p_n - thermal| = 0.00573
beta=1, nbar=1, xi=320: g2 = 1.9763, max|p_n - thermal| = 0.00153
beta=1, nbar=sqrt(xi)=2.236, xi=5: g2 = 1.3247
beta=1, nbar=sqrt(xi)=4.472, xi=20: g2 = 1.4221
beta=1, nbar=sqrt(xi)=8.944, xi=80: g2 = 1.4935
beta=1, xi=0.02, nbar=0.10: g2 = 1.00926
beta=1, xi=0.02, nbar=2.00: g2 = 1.00294
```
